**Diffusive rinsing of a blind trench with adsorbing sidewalls**

The program tests the slowest decay time $\tau=R\tau_0$, with $\tau_0=4L^2/(\pi^2D)$ and $R=1+2K/w$, for a narrow trench of depth $L$ and width $w$. Here $D$ is the liquid diffusivity and $K$ the ratio of adsorbed amount per wall area to concentration. It asserts agreement with a two-dimensional finite-element eigenproblem, including a wide trench in which the transverse correction is visible. A separate model with explicit wall exchange tests the finite-rate formula and the remaining solute fraction. Further assertions cover an adsorbing bottom, surface diffusion, wall saturation and stagnant liquid above the mouth. For the example the output shows 8.11 s without adsorption and 40.5 s with it. Slow desorption, at 0.02 s⁻¹, raises the time to 85.8 s.

## Program and output

```python
"""
Result under test: a blind trench (depth L, width w) filled with still liquid,
with zero concentration at its mouth, has slowest diffusive decay time
    tau0 = 4 L^2 / (pi^2 D).
Fast linear reversible adsorption on both sidewalls, Gamma = K c, changes it to
    tau = R tau0,   R = 1 + 2 K / w,   for w << L.
D: liquid diffusivity; c: concentration; Gamma: adsorbed amount per wall area;
K: adsorption length; k: desorption rate constant.
Internal units: micrometre and second. Amounts: mol/m^3 and umol/m^2.
"""
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh, spsolve


def line_elements(count, length):
    """Mass and stiffness matrices of linear finite elements on a line."""
    h = length / count
    main = np.full(count + 1, 2.0)
    main[[0, -1]] = 1.0
    side = np.ones(count)
    mass = sp.diags([side, 2 * main, side], [-1, 0, 1]) * (h / 6)
    stiff = sp.diags([-side, main, -side], [-1, 0, 1]) / h
    return mass.tocsr(), stiff.tocsr()


def node_matrix(size, nodes):
    diagonal = np.zeros(size)
    diagonal[nodes] = 1.0
    return sp.diags(diagonal).tocsr()


def trench_time(width, depth, diff, K, bottom_K=0.0, surface_ratio=0.0,
                mouth_length=0.0, nx=12, ny=160):
    """Slowest time from the two-dimensional problem with wall storage."""
    mx, ax = line_elements(nx, width)
    my, ay = line_elements(ny, depth)
    walls = node_matrix(nx + 1, [0, nx])
    bottom = node_matrix(ny + 1, [0])
    mouth = node_matrix(ny + 1, [ny])
    transport = (sp.kron(ax, my) + sp.kron(mx, ay)
                 + K * surface_ratio * sp.kron(walls, ay))
    storage = sp.kron(mx + K * walls, my) + bottom_K * sp.kron(mx, bottom)
    if mouth_length > 0:
        transport = transport + sp.kron(mx, mouth) / mouth_length
        keep = np.arange((nx + 1) * (ny + 1))
    else:
        keep = np.flatnonzero(np.arange((nx + 1) * (ny + 1)) % (ny + 1) != ny)
    transport = transport.tocsr()[keep][:, keep].tocsc()
    storage = storage.tocsr()[keep][:, keep].tocsc()
    value = eigsh(transport, k=1, M=storage, sigma=0.0, which="LM",
                  v0=np.ones(len(keep)), return_eigenvectors=False)[0]
    return 1 / (diff * value)


def transverse_root_time(width, depth, diff, K):
    """Slowest time from the separated mode, with no averaging over width."""
    p = np.pi / (2 * depth)
    kappa = brentq(lambda q: q * np.tanh(q * width / 2) - K * (p*p - q*q), 0, p)
    return 1 / (diff * (p * p - kappa * kappa))


def exchange_matrix(width, depth, diff, K, rate, cells=100):
    """Time derivative of liquid and wall contents, finite volumes in depth."""
    h = depth / cells
    lap = (np.diag(np.full(cells, -2.0)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = -1.0
    lap[-1, -1] = -3.0
    eye = np.eye(cells)
    return np.block([
        [diff * lap / h**2 - 2 * rate * K / width * eye, 2 * rate / width * eye],
        [rate * K * eye, -rate * eye]])


def kinetic_time(tau_bare, R, rate):
    b = R * rate + 1 / tau_bare
    product = rate / tau_bare
    return (b + np.sqrt(b * b - 4 * product)) / (2 * product)


def mouth_length_numeric(width, layer, n=20):
    """Extra diffusion length outside an isolated mouth, by finite differences."""
    step = width / n
    half, below, above = n // 2, 2 * n, round(layer / step)
    active = np.zeros((below + above, 3 * above), bool)
    active[below:] = True
    active[:below, :half] = True
    index = np.full(active.shape, -1)
    size = active.sum()
    index[active] = np.arange(size)
    vertical = active[:-1] & active[1:]
    horizontal = active[:, :-1] & active[:, 1:]
    a = np.r_[index[:-1][vertical], index[:, :-1][horizontal]]
    b = np.r_[index[1:][vertical], index[:, 1:][horizontal]]
    links = sp.coo_matrix((np.ones(len(a)), (a, b)), shape=(size, size)).tocsr()
    links = links + links.T
    diagonal = np.asarray(links.sum(axis=1)).ravel()
    diagonal[index[-1]] += 2.0
    source = np.zeros(size)
    source[index[0, :half]] = step
    conc = spsolve((sp.diags(diagonal) - links).tocsc(), source)
    return conc[index[0, :half]].mean() + step / 2 - 2 * width


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Example inputs: round, rough values for a deep-etched silicon trench in water.
w, L, K = 5.0, 100.0, 10.0
D_cm = 5e-6
D = D_cm * 1e8
k_fast, k_slow = 1.0, 0.02
target = 1e-3
layer = 20.0
surface_ratio = 0.01
c0, gamma_max = 0.01, 3.0
temperature, warming, viscosity_slope = 298.15, 5.0, 0.02

tau0 = 4 * L**2 / (np.pi**2 * D)
R = 1 + 2 * K / w
tau = R * tau0

# Retardation law against the two-dimensional eigenproblem.
assert abs(trench_time(w, L, D, 0.0) / tau0 - 1) < 2e-4
for trial_K in (1.0, 10.0, 40.0):
    predicted = (1 + 2 * trial_K / w) * tau0
    assert abs(trench_time(w, L, D, trial_K) / predicted - 1) < 1e-3
tau_2d = trench_time(w, L, D, K)

# A wide trench makes the transverse correction visible.
wide, wide_K = 50.0, 100.0
wide_R = 1 + 2 * wide_K / wide
wide_simple = wide_R * tau0
wide_2d = trench_time(wide, L, D, wide_K, nx=24)
wide_root = transverse_root_time(wide, L, D, wide_K)
wide_series = wide_simple * (1 + ((wide_R - 1) / wide_R)**2
                             * np.pi**2 * wide**2 / (48 * L**2))
assert abs(wide_2d / wide_root - 1) < 3e-4
assert abs(wide_series / wide_root - 1) < 3e-3
assert wide_2d > 1.01 * wide_simple
correction = transverse_root_time(w, L, D, K) / tau - 1

# Finite exchange rate against the explicit liquid-and-wall model.
kinetic = {}
for rate in (k_fast, k_slow):
    rates = -np.linalg.eigvals(exchange_matrix(w, L, D, K, rate)).real
    kinetic[rate] = kinetic_time(tau0, R, rate)
    assert abs(1 / rates.min() / kinetic[rate] - 1) < 1e-3
fast_estimate = tau + (R - 1) / (R * k_fast)
assert abs(fast_estimate / kinetic[k_fast] - 1) < 2e-3

# Rinse curve from a uniform, equilibrated start.
t_rinse = tau * np.log(8 / (np.pi**2 * target))
t_rinse_bare = tau0 * np.log(8 / (np.pi**2 * target))
t_early = 0.1 * tau
odd = 2 * np.arange(200) + 1
early_series = np.sum(8 / (np.pi * odd)**2 * np.exp(-odd**2 * t_early / tau))
system = exchange_matrix(w, L, D, K, 1e3)
cells = len(system) // 2
start = np.r_[np.ones(cells), np.full(cells, K)]
weights = np.r_[np.ones(cells), np.full(cells, 2 / w)]
remaining = [weights @ (expm(system * t) @ start) / (weights @ start)
             for t in (t_early, t_rinse)]
assert abs(remaining[0] / early_series - 1) < 2e-3
assert abs(remaining[1] / target - 1) < 5e-3

# Adsorbing bottom.
x_bottom = brentq(lambda x: np.cos(x) - x * K / (R * L) * np.sin(x), 0.1, np.pi/2)
tau_bottom = R * L**2 / (D * x_bottom**2)
assert abs(trench_time(w, L, D, K, bottom_K=K) / tau_bottom - 1) < 2e-3

# Diffusion along the walls.
tau_surface = tau / (1 + (R - 1) * surface_ratio)
assert abs(trench_time(w, L, D, K, surface_ratio=surface_ratio)
           / tau_surface - 1) < 1e-3

# Stagnant liquid above the mouth; the corner limits the grid accuracy.
extra = w / np.pi * (1 + np.log(2 * layer / w))
extra_numeric = mouth_length_numeric(w, layer)
assert abs(extra_numeric / extra - 1) < 0.04
x_mouth = brentq(lambda x: x * np.sin(x) - L / extra * np.cos(x), 0.1, np.pi / 2)
tau_mouth = R * L**2 / (D * x_mouth**2)
assert abs(trench_time(w, L, D, K, mouth_length=extra) / tau_mouth - 1) < 1e-3

# Saturation of the walls at the initial concentration.
load = K * c0 / gamma_max


def isotherm(c):
    return K * c / (1 + K * c / gamma_max)


K_local = K / (1 + load)**2
dc = 1e-5 * c0
slope = (isotherm(c0 + dc) - isotherm(c0 - dc)) / (2 * dc)
assert abs(slope / K_local - 1) < 1e-6
R_local = 1 + 2 * K_local / w

flushed = (1 - w / L)**2
warm = temperature / (temperature + warming) * np.exp(-viscosity_slope * warming)

show("Trench width w", w, "um")
show("Trench depth L", L, "um")
show("Diffusivity D", D_cm, "cm2/s")
show("Adsorption length K", K, "um")
show("Bare slowest time tau0", tau0, "s")
show("Retardation factor R", R)
show("Retarded slowest time tau = R tau0", tau, "s")
show("Retarded slowest time, converted", tau / 60, "min", 3)
show("Slowest time from 2D eigenproblem", tau_2d, "s")
show("Share of solute held on sidewalls", 100 * (R - 1) / R, "%")
for sample_K in (1.0, 5.0, 20.0):
    show(f"tau for K = {sample_K:g} um", (1 + 2 * sample_K / w) * tau0, "s")
show("Half-width diffusion time w^2/(4D)", w**2 / (4 * D), "s", 3)
show("Transverse correction to tau", 100 * correction, "%", 3)
show("Wide test trench: width", wide, "um")
show("Wide test trench: K", wide_K, "um")
show("Wide test trench: R tau0", wide_simple, "s")
show("Wide test trench: series with correction", wide_series, "s")
show("Wide test trench: separated-mode root", wide_root, "s")
show("Wide test trench: 2D eigenproblem", wide_2d, "s")
show("Target remaining fraction", target)
show("Rinse time to target, no adsorption", t_rinse_bare, "s", 4)
show("Rinse time to target, with adsorption", t_rinse, "s", 4)
show("Remaining fraction then, explicit model", remaining[1], "", 4)
show("Remaining fraction at 0.1 tau, series", early_series, "", 4)
show("Remaining fraction at 0.1 tau, explicit model", remaining[0], "", 4)
show("Fast desorption rate constant", k_fast, "1/s")
show("Slowest time at that rate constant", kinetic[k_fast], "s")
show("Fast-exchange estimate of that time", fast_estimate, "s")
show("Slow desorption rate constant", k_slow, "1/s")
show("Slowest time at slow rate constant", kinetic[k_slow], "s")
show("Change of tau, bottom adsorbs too", 100 * (tau_bottom / tau - 1), "%", 3)
show("Surface-to-liquid diffusivity ratio", surface_ratio)
show("Change of tau, surface diffusion", 100 * (tau_surface / tau - 1), "%", 3)
show("Stagnant layer above wafer", layer, "um")
show("Layer diffusion time delta^2/D", layer**2 / D, "s", 3)
show("Extra mouth length, formula", extra, "um", 3)
show("Extra mouth length, finite differences", extra_numeric, "um", 3)
show("Change of tau, stagnant layer", 100 * (tau_mouth / tau - 1), "%", 3)
show("Initial concentration c0", c0, "mol/m3")
show("Wall capacity Gamma_max", gamma_max, "umol/m2")
show("Loading ratio K c0/Gamma_max", load, "", 3)
show("Initial change of R, saturation", 100 * (R_local / R - 1), "%", 3)
show("Change of tau, top one width flushed", 100 * (flushed - 1), "%", 3)
show("Rinse temperature", temperature, "K")
show("Assumed warming", warming, "K")
show("Assumed viscosity fall per kelvin", 100 * viscosity_slope, "%")
show("Change of tau, warming at fixed K", 100 * (warm - 1), "%", 3)
print("all assertions hold")
```

Printed output:

```
Trench width w: 5 um
Trench depth L: 100 um
Diffusivity D: 5e-06 cm2/s
Adsorption length K: 10 um
Bare slowest time tau0: 8.1057 s
Retardation factor R: 5
Retarded slowest time tau = R tau0: 40.528 s
Retarded slowest time, converted: 0.675 min
Slowest time from 2D eigenproblem: 40.541 s
Share of solute held on sidewalls: 80 %
tau for K = 1 um: 11.348 s
tau for K = 5 um: 24.317 s
tau for K = 20 um: 72.951 s
Half-width diffusion time w^2/(4D): 0.0125 s
Transverse correction to tau: 0.0329 %
Wide test trench: width: 50 um
Wide test trench: K: 100 um
Wide test trench: R tau0: 40.528 s
Wide test trench: series with correction: 41.862 s
Wide test trench: separated-mode root: 41.861 s
Wide test trench: 2D eigenproblem: 41.859 s
Target remaining fraction: 0.001
Rinse time to target, no adsorption: 54.29 s
Rinse time to target, with adsorption: 271.4 s
Remaining fraction then, explicit model: 0.001
Remaining fraction at 0.1 tau, series: 0.7728
Remaining fraction at 0.1 tau, explicit model: 0.7729
Fast desorption rate constant: 1 1/s
Slowest time at that rate constant: 41.332 s
Fast-exchange estimate of that time: 41.328 s
Slow desorption rate constant: 0.02 1/s
Slowest time at slow rate constant: 85.805 s
Change of tau, bottom adsorbs too: 4.04 %
Surface-to-liquid diffusivity ratio: 0.01
Change of tau, surface diffusion: -3.85 %
Stagnant layer above wafer: 20 um
Layer diffusion time delta^2/D: 0.8 s
Extra mouth length, formula: 4.9 um
Extra mouth length, finite differences: 4.93 um
Change of tau, stagnant layer: 10 %
Initial concentration c0: 0.01 mol/m3
Wall capacity Gamma_max: 3 umol/m2
Loading ratio K c0/Gamma_max: 0.0333
Initial change of R, saturation: -5.08 %
Change of tau, top one width flushed: -9.75 %
Rinse temperature: 298.15 K
Assumed warming: 5 K
Assumed viscosity fall per kelvin: 2 %
Change of tau, warming at fixed K: -11 %
all assertions hold
```
